## Conventions and the bound

A lossless, reciprocal network has $n$ resonators, frequency-independent couplings and no port self-coupling. Let $K$ be the real symmetric matrix of resonator couplings, $a$ and $b$ the real vectors coupling source and load to the resonators, and $d$ the direct source-load coupling. All are normalised to unit port resistances and to a reference bandwidth $B$, with time factor $e^{j\omega t}$ and

$$\Omega=\frac{f_0}{B}\left(\frac{f}{f_0}-\frac{f_0}{f}\right).$$

The node matrix is $A=M+\Omega W-jR$. Here $M$ collects all couplings, $W$ is the identity on the resonators and zero on the ports, and $R$ is the reverse. With $S_{21}=-2j[A^{-1}]_{LS}$, eliminating the resonators gives

$$S_{21}=\frac{2jP(\Omega)}{\det A},\qquad P=\det(\Omega I+K)\,T,\qquad T=d-a^T(\Omega I+K)^{-1}b .$$

Every finite transmission zero is therefore a root of the polynomial $P$, taken as not identically zero. At large $|\Omega|$,

$$T=d+\sum_{k\ge1}(-1)^k\frac{a^TK^{k-1}b}{\Omega^k}.$$

The number $a^TK^{k-1}b$ sums the coupling products of all source-to-load walks with $k$ resonator visits. If the shortest path passes through $m$ resonators, all terms with $k<m$ vanish, and so does $d$ when $m\ge1$. Hence $T=O(\Omega^{-m})$ and

$$\deg P\le n-m .$$

Counted with multiplicity and including complex ones, there are at most $n-m$ finite zeros. Equality in the degree requires the summed products of the shortest paths not to cancel. A fully canonical network, one with $n$ finite zeros, needs $m=0$, which means $d\neq0$.

## Fourth-order model and its dimensionless groups

Take the symmetric folded network with $M_{S1}=M_{4L}=s$, $M_{12}=M_{34}=u$, $M_{23}=v$, $M_{14}=-r$ and $M_{SL}=d$, where $s,u>0$ and $0<r<v$. With $x=\Omega^2$, $q=u^2+vr$ and $\sigma=2u^2+v^2+r^2$,

$$P=d\,x^2-(s^2r+d\sigma)\,x+q\,(dq+s^2v).$$

For $d\ne0$ the degree in $\Omega$ is 4. For $d=0$ the shortest path is S-1-4-L and the degree is 2. For $d=r=0$ the path visits all four resonators and no finite zero remains.

A real root of $P$ is a true transmission zero. If $A$ had a null vector at real $\Omega$, the imaginary part of its quadratic form would force both port components to vanish. The port rows would then remove components 1 and 4, and resonator rows 1 and 4 would remove components 2 and 3.

Define the physical coupling coefficients $k_{ij}=|M_{ij}|B/f_0$ and the external quality factor $Q_e=f_0/(Bs^2)$. At fixed $k_{ij}$, $Q_e$ and $f_0$, a change of reference bandwidth scales $\Omega,u,v,r$ and $s^2$ as $1/B$ and leaves $d$ unchanged. Moreover, $s$ and $d$ enter the roots through $d/s^2$ alone. Thus $\Omega/v$ depends on three groups, $u/v$, $r/v$ and

$$\eta=\frac{4d\,u^2v}{s^2r^2}=\frac{4d\,Q_e\,k_{12}^2k_{23}}{k_{14}^2}.$$

For $r\to0$ at fixed $\eta$, the three leading path contributions balance, $d-s^2r/x+s^2u^2v/x^2=0$, so

$$x\simeq\frac{s^2r}{2d}\left(1\pm\sqrt{1-\eta}\right).$$

The main line and the cross-coupling are equal at $x=u^2v/r$; the cross-coupling and the direct path are equal at $x=s^2r/d$. The ratio of these two crossovers is $\eta/4$.

## Regimes of the direct coupling

**Small $d>0$.** Let $x_0=vq/r$. Inserting $x=x_0+d\,x_1$ into $P=0$, and using the sum of the roots for the other pair, gives

$$x_{\rm in}=x_0+d\,\frac{x_0^2-\sigma x_0+q^2}{s^2r}+O(d^2),\qquad
x_{\rm out}=\frac{s^2r}{d}+\sigma-x_0+O(d).$$

The outer pair moves to infinity as $d^{-1/2}$, which leaves the two zeros allowed for $m=2$.

**Large $|d|$.** The zeros approach the resonator-block frequencies $\pm\lambda_\pm$:

$$\lambda_\pm=\tfrac12\left[\sqrt{E}\pm(v-r)\right],\quad E=4u^2+(v+r)^2,\quad
x=\lambda_\pm^2\pm\frac{s^2(r\lambda_\pm^2-vq)}{d\,(v-r)\sqrt E}+O(d^{-2}).$$

**Crossovers.** With $y=(v-r)d/s^2$ and $F=2u^2+r(v+r)$, the discriminant of $P$ in $x$ is $s^4(Ey^2-2Fy+r^2)$. Since $F^2-Er^2=4u^2q$, it vanishes at

$$d_\pm=\frac{s^2}{v-r}\,\frac{F\pm2u\sqrt q}{E}.$$

For $d<0$ the discriminant is positive, and the product of the roots changes sign at $d_0=-s^2v/q$. The signs of the sum and product of the roots then give:

| Range of $d$ | Zeros in $\Omega$ |
|---|---|
| $d<d_0$ | four real |
| $d_0<d<0$ | two real, two imaginary |
| $0<d<d_-$ | four real |
| $d_-<d<d_+$ | four complex, off both axes |
| $d>d_+$ | four real |

## Regimes of the other couplings

- **Port coupling $s$.** The thresholds $d_\pm$ and $d_0$ scale as $s^2$.
- **Cross-coupling $r$.** Expanding $d_-$ for small $r$ gives
$$d_-=\frac{s^2r^2}{4u^2v}\left[1+r\left(\frac1v-\frac{v}{2u^2}\right)+O(r^2)\right].$$
For $r\to v$ it diverges as $d_-\simeq\dfrac{s^2}{2(v-r)}\left(1-\dfrac{u}{\sqrt{u^2+v^2}}\right)$.
- **Coupling $u$.** The two limits are
$$d_-=\frac{s^2r}{v^2-r^2}-\frac{2s^2u\sqrt{vr}}{(v-r)(v+r)^2}+O(u^2)\quad(u\to0),$$
$$d_-=\frac{s^2r^2}{4u^2(v-r)}\left[1-\frac{r(2v+r)}{4u^2}+O(u^{-4})\right]\quad(u\to\infty).$$
The leading terms cross at $u_\times=\tfrac12\sqrt{r(v+r)}$. At $u=0$, $P=(x-v^2)(dx-dr^2-s^2r)$. The first factor belongs to the disconnected resonators 2 and 3 and cancels from $S_{21}$, leaving, for $d\ne0$, two zeros for two connected resonators.
- **Coupling $v$.** At $d=0$, $x_0=u^2v/r+v^2$. The first term leads for $v\ll u^2/r$, the second for $v\gg u^2/r$, and each is the leading correction to the other. They cross at $v_\times=u^2/r$.

## Numbers for the model filter

The model filter is centred at $f_0=$ 38 GHz. Its assumed parameters are $B=$ 1 GHz, $s=$ 1, $u=$ 0.85, $v=$ 0.75, $r=$ 0.15 and $d=$ 0.005. They give $Q_e=$ 38, $k_{14}=$ 0.00395 and $\eta=$ 0.482.

The thresholds are $d_0=$ −0.898, $d_-=$ 0.0120 and $d_+=$ 1.41. The chosen $d$ lies between zero and $d_-$, so all four zeros are real. The other crossovers are $u_\times=$ 0.184 and $v_\times=$ 4.82; the model has $u>u_\times$ and $v<v_\times$.

| Zero pair | $\lvert\Omega\rvert$, leading term | with correction | from $P=0$ | lower $f$ (GHz) | upper $f$ (GHz) |
|---|---|---|---|---|---|
| inner | 2.043 | 2.121 | 2.142 | 36.944 | 39.086 |
| outer | 5.477 | 5.278 | 5.238 | 35.471 | 40.709 |

The frequencies follow from $f=h+\sqrt{f_0^2+h^2}$ with $h=\Omega B/2$. For $|h|\ll f_0$,

$$f=f_0+h+\frac{h^2}{2f_0}+O(h^4),$$

so the midpoint of a pair shifts upward by $h^2/(2f_0)$ to leading order, which is 90.3 MHz for the outer pair. For $h\gg f_0$, $f\simeq2h+f_0^2/(2h)$. The crossover $h=f_0$ lies at $\Omega=2f_0/B=$ 76.

As $|\Omega|\to\infty$, $T\to d$ and

$$|S_{21}|\to\frac{2|d|}{1+d^2},$$

which is −40.0 dB here. Within this model, the direct path that raises the number of finite zeros from two to four also replaces the $\Omega^{-2}$ decay of $|S_{21}|$ by this constant level.